# Eigenvalue calibration of a Mueller polarimeter from four straight-through recordings: a numerical check

```python
# Eigenvalue calibration of a Mueller polarimeter.
# Result under test: from recordings B = A M W of air, two polarisers and one
# dichroic retarder, the unknown generator W and analyser A follow from the
# similarity C = inv(B_air) B = inv(W) M W, up to scale, frame rotation and the
# signs of S2 and S3, which rough azimuths and the known slow axis settle.
# Symbols: tau mean transmittance; tan(psi) exp(i delta) = tx/ty;
# az azimuth of the x axis of an element (slow axis for 0 < delta < pi, if the
# retardance is below half a wave).
# Time factor exp(-i omega t); S3 = 2 Im(conj(Ex) Ey); angles in radians.
import numpy as np
from scipy.linalg import eig
from scipy.optimize import least_squares
from numpy.polynomial.hermite_e import hermegauss

DEG = np.pi / 180
CENTRE = 633.0             # nm
INCIDENCE = 70 * DEG
N_OXIDE, N_SILICON = 1.46, 3.88 + 0.02j   # rough typical indices
THICKNESS = 30.0           # nm


def rot(az):
    c, s = np.cos(2 * az), np.sin(2 * az)
    return np.array([[1, 0, 0, 0], [0, c, -s, 0], [0, s, c, 0], [0, 0, 0, 1.0]])


def dichroic(tau, psi, delta, az):
    n, q = np.cos(2 * psi), np.sin(2 * psi)
    c, s = q * np.cos(delta), q * np.sin(delta)
    m = np.array([[1, -n, 0, 0], [-n, 1, 0, 0], [0, 0, c, s], [0, 0, -s, c]])
    return tau * rot(az) @ m @ rot(-az)


def pol_projector(az):
    p = np.array([1, np.cos(2 * az), np.sin(2 * az), 0])
    return np.outer(p, p) / 2


def leaky_polariser(az, leak, retardance=0.7):
    return dichroic(0.45, np.arctan(1 / np.sqrt(leak)), retardance, az)


def mueller_from_jones(jones):
    sig = [np.eye(2), np.diag([1, -1]), np.array([[0, 1], [1, 0]]),
           np.array([[0, -1j], [1j, 0]])]
    return np.array([[np.trace(a @ jones @ b @ jones.conj().T).real / 2
                      for b in sig] for a in sig])


# ---------- film on substrate ----------
def film_amplitudes(d, wl=CENTRE, inc=INCIDENCE, n1=N_OXIDE):
    n = np.array([1.0, n1, N_SILICON], complex)
    c = np.sqrt(1 - (np.sin(inc) / n) ** 2)
    phase = np.exp(4j * np.pi * n[1] * c[1] * d / wl)

    def join(a, b):
        return (a + b * phase) / (1 + a * b * phase)
    rp = [(n[k+1]*c[k] - n[k]*c[k+1]) / (n[k+1]*c[k] + n[k]*c[k+1]) for k in (0, 1)]
    rs = [(n[k]*c[k] - n[k+1]*c[k+1]) / (n[k]*c[k] + n[k+1]*c[k+1]) for k in (0, 1)]
    return join(*rp), join(*rs)


def film_by_field_matching(d):
    n = np.array([1.0, N_OXIDE, N_SILICON], complex)
    c = np.sqrt(1 - (np.sin(INCIDENCE) / n) ** 2)
    e = np.exp(2j * np.pi * n[1] * c[1] * d / CENTRE)
    out = []
    for y, sign in ((n / c, -1), (n * c, 1)):
        system = np.array([[1, -1, -1, 0], [-y[0], -y[1], y[1], 0],
                           [0, e, 1 / e, -1], [0, y[1] * e, -y[1] / e, -y[2]]])
        out.append(sign * np.linalg.solve(system, np.array([-1, -y[0], 0, 0]))[0])
    return out


def film_mueller(wl=CENTRE, inc=INCIDENCE):
    return mueller_from_jones(np.diag(film_amplitudes(THICKNESS, wl, inc)))


def analyse_film(m, n1=N_OXIDE):
    """Plane-of-incidence azimuth, psi, delta and fitted thickness."""
    az = 0.5 * np.arctan2(-(m[0, 2] + m[2, 0]), -(m[0, 1] + m[1, 0]))
    m = rot(-az) @ m @ rot(az)
    ncs = np.array([-(m[0, 1] + m[1, 0]), m[2, 2] + m[3, 3],
                    m[2, 3] - m[3, 2]]) / (2 * m[0, 0])

    def misfit(d):
        rp, rs = film_amplitudes(d[0], n1=n1)
        cross = 2 * rp * np.conj(rs)
        total = abs(rp) ** 2 + abs(rs) ** 2
        model = np.array([abs(rs)**2 - abs(rp)**2, cross.real, cross.imag]) / total
        return model - ncs
    d = least_squares(misfit, [25.0], xtol=1e-13, ftol=1e-13, gtol=1e-13).x[0]
    psi = 0.5 * np.arctan2(np.hypot(ncs[1], ncs[2]), ncs[0])
    return az, psi, np.arctan2(ncs[2], ncs[1]), d


# ---------- simulated instrument ----------
GEN_AZ = np.array([-52.6, -14.2, 16.3, 50.9]) * DEG
ANA_AZ = np.array([-50.8, -16.0, 14.4, 52.5]) * DEG
NOMINAL_AZ = np.array([-51.7, -15.1, 15.1, 51.7]) * DEG


def generator(wl=CENTRE):
    gains = [1.00, 0.97, 1.02, 0.99]
    pol = leaky_polariser(0.8 * DEG, 1e-3)
    return np.array([g * (dichroic(1, np.pi/4, 127*DEG*CENTRE/wl, a) @ pol)[:, 0]
                     for g, a in zip(gains, GEN_AZ)]).T


def analyser(wl=CENTRE):
    gains = [0.98, 1.01, 1.00, 1.03]
    pol = leaky_polariser(-0.5 * DEG, 1e-3)
    return np.array([g * (pol @ dichroic(1, np.pi/4, 129*DEG*CENTRE/wl, a))[0]
                     for g, a in zip(gains, ANA_AZ)])


def record(sample, fwhm=0.0):
    nodes, weights = hermegauss(7) if fwhm else (np.zeros(1), np.ones(1))
    total = np.zeros((4, 4))
    for x, w in zip(nodes, weights / np.sum(weights)):
        wl = CENTRE + fwhm / np.sqrt(8 * np.log(2)) * x
        total += w * analyser(wl) @ sample(wl) @ generator(wl)
    return total


# ---------- calibration ----------
def stacked(models, data):
    one = np.eye(4)
    return np.vstack([np.kron(m, one) - np.kron(one, c.T)
                      for m, c in zip(models, data)])


def null_matrix(models, data):
    h = stacked(models, data)
    _, s, vh = np.linalg.svd(h, full_matrices=False)
    w = vh[-1] * np.sign(vh[-1][0])
    return h @ w, s, w.reshape(4, 4)


def dominant_projector(c):
    val, left, right = eig(c, left=True, right=True)
    k = np.argmax(abs(val))
    lk, rk = left[:, k].conj(), right[:, k]
    return (np.outer(rk, lk) / (lk @ rk)).real, val[k].real


def calibrate(air, pol_a, pol_b, ret, start=(90.0, 30.0), project=True):
    data = [np.linalg.solve(air, b) for b in (pol_a, pol_b, ret)]
    for k in (0, 1):
        proj, val = dominant_projector(data[k])
        data[k] = proj if project else data[k] / val
    ev = np.linalg.eigvals(data[2])
    ev = ev[np.argsort(abs(ev.imag))]
    real = ev[:2].real
    tau, delta = real.sum() / 2, abs(np.angle(ev[2]))
    contrast = abs(real[0] - real[1]) / real.sum()
    best = None
    for sign in (1, -1):
        psi = 0.5 * np.arccos(sign * contrast)

        def models(az):
            return [pol_projector(0), pol_projector(az[0]),
                    dichroic(tau, psi, delta, az[1])]
        fit = least_squares(lambda az: null_matrix(models(az), data)[0],
                            np.array(start) * DEG, method='lm',
                            xtol=1e-14, ftol=1e-14, gtol=1e-14)
        if best is None or fit.cost < best['cost']:
            _, s, w = null_matrix(models(fit.x), data)
            w = w / w[0, 0]
            best = dict(cost=fit.cost, az=fit.x, tau=tau, psi=psi, delta=delta,
                        W=w, A=air @ np.linalg.inv(w), s=s, data=data, ev=ev)
    return best


def sample_matrix(cal, b):
    return np.linalg.solve(cal['A'], b) @ np.linalg.inv(cal['W'])


# true references: azimuths from the plane of incidence
AZ1, AZ2, AZ3 = 1.3 * DEG, 91.9 * DEG, 32.0 * DEG
T_SLOW, T_FAST, RETARDANCE, LEAK = 0.93, 0.91, 105 * DEG, 1e-4
TAU3, PSI3 = (T_SLOW + T_FAST) / 2, np.arctan(np.sqrt(T_SLOW / T_FAST))


def references(fwhm=0.0, twist=0.0):
    return [record(lambda wl: np.eye(4), fwhm),
            record(lambda wl: leaky_polariser(AZ1, LEAK), fwhm),
            record(lambda wl: leaky_polariser(AZ2, LEAK), fwhm),
            record(lambda wl: dichroic(TAU3, PSI3, RETARDANCE*CENTRE/wl, AZ3)
                   @ rot(twist), fwhm)]


# element matrix against its Jones matrix
ca, sa = np.cos(AZ3), np.sin(AZ3)
turn = np.array([[ca, -sa], [sa, ca]])
jones = turn @ np.diag([np.sqrt(T_SLOW) * np.exp(1j * RETARDANCE),
                        np.sqrt(T_FAST)]) @ turn.T
assert np.allclose(mueller_from_jones(jones),
                   dichroic(TAU3, PSI3, RETARDANCE, AZ3), atol=1e-12)
assert np.allclose(film_amplitudes(THICKNESS), film_by_field_matching(THICKNESS),
                   atol=1e-12)

# calibration without noise
refs = references()
cal = calibrate(*refs)
w_true = rot(-AZ1) @ generator()
w_true = w_true / w_true[0, 0]
w_error = np.max(abs(cal['W'] - w_true))
assert w_error < 1e-7
assert np.allclose(cal['az'], [AZ2 - AZ1, AZ3 - AZ1], atol=1e-7)
assert np.allclose([cal['tau'], cal['psi'], cal['delta']],
                   [TAU3, PSI3, RETARDANCE], atol=1e-9)
for shift in ((-5, -5), (-5, 5), (5, -5), (5, 5)):
    other = calibrate(*refs, start=(90 + shift[0], 30 + shift[1]))
    assert np.allclose(other['az'], cal['az'], atol=1e-7)
drift = calibrate(refs[0], 1.03 * refs[1], 0.98 * refs[2], 1.02 * refs[3])
assert np.allclose(drift['W'], cal['W'], atol=1e-7)

# azimuths from traces of products, with the sign of cos(2 psi) from the search
# and rough azimuths to choose the roots
closed = []
for k, guess in ((0, 30 * DEG), (1, -60 * DEG)):
    q = 2 * np.trace(cal['data'][k] @ cal['data'][2]) / cal['tau']
    g = np.sin(2 * cal['psi']) * np.cos(cal['delta'])
    roots = np.roots([1 - g, -2 * np.cos(2 * cal['psi']), 1 + g - q])
    root = roots[np.argmin(abs(roots - np.cos(2 * guess)))].real
    closed.append(np.sign(guess) * 0.5 * np.arccos(root))
closed_az = np.array([closed[0] - closed[1], closed[0]])
assert np.allclose(closed_az, cal['az'], atol=1e-7)

# discrete reflections that the data cannot exclude
a2, a3 = cal['az']
for az2, az3, dl, flip in ((a2, a3, -cal['delta'], [1, 1, 1, -1]),
                           (-a2, -a3, cal['delta'], [1, 1, -1, -1])):
    mods = [pol_projector(0), pol_projector(az2),
            dichroic(cal['tau'], cal['psi'], dl, az3)]
    _, s, w = null_matrix(mods, cal['data'])
    assert s[-1] < 1e-7
    assert np.allclose(w / w[0, 0], np.diag(flip) @ cal['W'], atol=1e-6)


# commutant of reference sets
def commutator_values(mats):
    return np.linalg.svd(stacked(mats, mats), compute_uv=False)


def null_dim(mats):
    return int(np.sum(commutator_values(mats) < 1e-10))


def pure(ret, az):
    return dichroic(1, np.pi / 4, ret * DEG, az * DEG)


pair = [pol_projector(0), pol_projector(np.pi / 2)]
dims = {'30 deg': null_dim(pair + [pure(105, 30)]),
        '45 deg': null_dim(pair + [pure(105, 45)]),
        'half-wave': null_dim(pair + [pure(180, 30)]),
        '0 deg': null_dim(pair + [pure(105, 0)]),
        'one polariser': null_dim(pair[:1] + [pure(105, 30)]),
        'dichroic 45 deg': null_dim(pair + [dichroic(TAU3, PSI3, RETARDANCE,
                                                      np.pi / 4)])}
assert list(dims.values()) == [1, 2, 2, 4, 2, 1]


def quality(ret, az):
    s = commutator_values(pair + [pure(ret, az)])
    return s[-2] / s[0]


best_quality, best_ret, best_az = max((quality(r, a), r, a)
                                      for r in range(40, 180, 2)
                                      for a in range(2, 45))
assert 40 < best_ret < 178 and 2 < best_az < 44

# film measurement
film_b = record(lambda wl: film_mueller(wl))
film_m = sample_matrix(cal, film_b)
assert np.allclose(film_m, rot(-AZ1) @ film_mueller() @ rot(AZ1), atol=1e-7)
plane, psi_f, delta_f, d_f = analyse_film(film_m)
rho = np.divide(*film_amplitudes(THICKNESS))
assert abs(plane + AZ1) < 1e-6 and abs(d_f - THICKNESS) < 1e-4
assert abs(np.tan(psi_f) * np.exp(1j * delta_f) - rho) < 1e-6

# nominal instrument matrices in place of calibrated ones
ideal = dichroic(0.5, np.pi / 2, 0, 0)
w_nom = np.array([(dichroic(1, np.pi/4, 132*DEG, a) @ ideal)[:, 0]
                  for a in NOMINAL_AZ]).T
a_nom = np.array([(ideal @ dichroic(1, np.pi/4, 132*DEG, a))[0]
                  for a in NOMINAL_AZ])
d_nom = analyse_film(np.linalg.solve(a_nom, film_b) @ np.linalg.inv(w_nom))[3]

# detector noise, the same draws at two levels
mean_air = refs[0].mean()
scatter = {}
for level in (1e-3, 5e-4):
    rng = np.random.default_rng(7)
    rows = []
    for _ in range(100):
        noise = level * mean_air * rng.standard_normal((5, 4, 4))
        c = calibrate(*[b + e for b, e in zip(refs, noise)])
        rows.append([analyse_film(sample_matrix(c, film_b))[3] - THICKNESS,
                     analyse_film(sample_matrix(c, film_b + noise[4]))[3] - THICKNESS,
                     (c['az'][1] - a3) / DEG, (c['delta'] - RETARDANCE) / DEG])
    scatter[level] = np.sqrt(np.mean(np.square(rows), axis=0))
noise_ratio = scatter[1e-3] / scatter[5e-4]
assert np.all(abs(noise_ratio - 2) < 0.3)   # second-order terms and sign choice


# effects outside the model, as thickness shifts
def shift_of(c, b, n1=N_OXIDE):
    return analyse_film(sample_matrix(c, b), n1)[3] - THICKNESS


unprojected = calibrate(*refs, project=False)
unprojected_error = np.max(abs(unprojected['W'] - w_true))
assert unprojected_error > 100 * w_error
offset = 1e-3 * mean_air
effects = {
    'leaking polarisers taken as ideal': shift_of(unprojected, film_b),
    'bandwidth 10 nm FWHM': shift_of(calibrate(*references(10.0)),
                                     record(lambda wl: film_mueller(wl), 10.0)),
    'detector offset 0.1 % of mean': shift_of(
        calibrate(*[b + offset for b in refs]), film_b + offset),
    'retarder optical rotation 0.2 deg': shift_of(
        calibrate(*references(twist=0.2 * DEG)), film_b),
    'analyser slip 0.05 deg': shift_of(
        cal, analyser() @ rot(0.05 * DEG) @ film_mueller() @ generator()),
    'incidence angle error 0.05 deg': shift_of(
        cal, record(lambda wl: film_mueller(wl, INCIDENCE + 0.05 * DEG))),
    'oxide index taken 0.01 too high': shift_of(cal, film_b, N_OXIDE + 0.01)}

print(f"wavelength {CENTRE:.0f} nm, incidence {INCIDENCE/DEG:.0f} deg, "
      f"oxide {THICKNESS:.0f} nm")
print(f"indices: oxide {N_OXIDE}, silicon {N_SILICON.real} + {N_SILICON.imag}i")
print(f"true azimuths P1, P2, retarder: {AZ1/DEG:.1f} {AZ2/DEG:.1f} {AZ3/DEG:.1f} deg")
print(f"retarder: T slow {T_SLOW}, T fast {T_FAST}, retardance {RETARDANCE/DEG:.0f} deg")
print(f"polariser leakage Tmin/Tmax {LEAK:.0e}")
print("air recording B0 (relative intensity):")
for row in refs[0]:
    print("  " + " ".join(f"{x:8.5f}" for x in row))
print("retarder eigenvalues: " + ", ".join(f"{e.real:.5f}{e.imag:+.5f}i"
                                            for e in cal['ev']))
print(f"recovered tau {cal['tau']:.5f}, psi {cal['psi']/DEG:.4f} deg, "
      f"delta {cal['delta']/DEG:.4f} deg")
print(f"azimuths from P1, null search: P2 {a2/DEG:.5f}, retarder {a3/DEG:.5f} deg")
print(f"azimuths from P1, trace formula: P2 {closed_az[0]/DEG:.5f}, "
      f"retarder {closed_az[1]/DEG:.5f} deg")
print(f"singular values of H: largest {cal['s'][0]:.4f}, "
      f"last two {cal['s'][-2]:.4f} {cal['s'][-1]:.1e}")
print("recovered W (first element 1, P1 frame):")
for row in cal['W']:
    print("  " + " ".join(f"{x:8.5f}" for x in row))
print(f"largest error of W: {w_error:.1e}; polarisers taken as ideal: "
      f"{unprojected_error:.1e}")
print(f"condition numbers: W {np.linalg.cond(cal['W']):.3f}, "
      f"A {np.linalg.cond(cal['A']):.3f}")
print("null-space dimension by reference set:")
for name, dim in dims.items():
    print(f"  {name}: {dim}")
print(f"best pure retarder on the grid: {best_ret} deg at azimuth {best_az} deg, "
      f"singular ratio {best_quality:.4f}")
print(f"singular ratio at 105 deg, azimuth 30 deg: {quality(105, 30):.4f}")
print("film matrix in P1 frame, divided by its first element:")
for row in film_m / film_m[0, 0]:
    print("  " + " ".join(f"{x:8.5f}" for x in row))
print(f"film reflectance for unpolarised light {film_m[0, 0]:.5f}")
print(f"plane of incidence from P1 {plane/DEG:.4f} deg")
print(f"film psi {psi_f/DEG:.4f} deg, delta {delta_f/DEG:.4f} deg, "
      f"thickness {d_f:.5f} nm")
print(f"thickness with nominal matrices {d_nom:.3f} nm")
for level, r in scatter.items():
    print(f"noise {level:.0e} of mean: rms thickness error {r[0]:.4f} nm "
          f"(calibration), {r[1]:.4f} nm (all)")
    print(f"  rms retarder errors: azimuth {r[2]:.4f} deg, retardance {r[3]:.4f} deg")
print("thickness shifts:")
for name, value in effects.items():
    print(f"  {name}: {value:+.5f} nm")
print("tests ok")
```

Running it gives:

```
wavelength 633 nm, incidence 70 deg, oxide 30 nm
indices: oxide 1.46, silicon 3.88 + 0.02i
true azimuths P1, P2, retarder: 1.3 91.9 32.0 deg
retarder: T slow 0.93, T fast 0.91, retardance 105 deg
polariser leakage Tmin/Tmax 1e-04
air recording B0 (relative intensity):
   0.16290  0.02701  0.24648  0.35693
   0.02402  0.33215  0.19734  0.24837
   0.26302  0.20879  0.34644  0.03298
   0.34063  0.25612  0.02252  0.16868
retarder eigenvalues: 0.91000+0.00000i, 0.93000+0.00000i, -0.23810-0.88860i, -0.23810+0.88860i
recovered tau 0.92000, psi 45.3114 deg, delta 105.0000 deg
azimuths from P1, null search: P2 90.60000, retarder 30.70000 deg
azimuths from P1, trace formula: P2 90.60000, retarder 30.70000 deg
singular values of H: largest 2.2172, last two 0.6756 4.8e-16
recovered W (first element 1, P1 frame):
   1.00000  0.97000  1.02000  0.99000
  -0.45927  0.56859  0.59790 -0.54971
   0.45041 -0.68148  0.70953 -0.26628
  -0.76302 -0.38656  0.41872  0.77660
largest error of W: 6.7e-16; polarisers taken as ideal: 6.3e-04
condition numbers: W 1.859, A 1.843
null-space dimension by reference set:
  30 deg: 1
  45 deg: 2
  half-wave: 2
  0 deg: 4
  one polariser: 2
  dichroic 45 deg: 1
best pure retarder on the grid: 110 deg at azimuth 27 deg, singular ratio 0.3572
singular ratio at 105 deg, azimuth 30 deg: 0.3177
film matrix in P1 frame, divided by its first element:
   1.00000 -0.83568  0.03795 -0.00000
  -0.83568  0.99746 -0.05587 -0.02250
   0.03795 -0.05587 -0.23035 -0.49543
   0.00000  0.02250  0.49543 -0.23289
film reflectance for unpolarised light 0.36476
plane of incidence from P1 -1.3000 deg
film psi 16.6117 deg, delta -115.1543 deg, thickness 30.00000 nm
thickness with nominal matrices 31.892 nm
noise 1e-03 of mean: rms thickness error 0.0175 nm (calibration), 0.0888 nm (all)
  rms retarder errors: azimuth 0.0305 deg, retardance 0.0498 deg
noise 5e-04 of mean: rms thickness error 0.0088 nm (calibration), 0.0444 nm (all)
  rms retarder errors: azimuth 0.0153 deg, retardance 0.0249 deg
thickness shifts:
  leaking polarisers taken as ideal: -0.00000 nm
  bandwidth 10 nm FWHM: -0.00289 nm
  detector offset 0.1 % of mean: +0.00904 nm
  retarder optical rotation 0.2 deg: +0.00000 nm
  analyser slip 0.05 deg: -0.00001 nm
  incidence angle error 0.05 deg: +0.08555 nm
  oxide index taken 0.01 too high: -0.30649 nm
tests ok
```
